# Channel conductance of an amorphous transistor with exponential tail states: test program

```python
"""Amorphous thin-film transistor with an exponential band tail.

Result under test: at small drain bias the sheet conductance obeys
    G = mu0 * q * S_f  proportional to  V**m,   m = 2*T0/T - 1,
where V is the insulator voltage measured from flat band (magnitude),
T0 the tail temperature (tail width kT0), T the lattice temperature,
S_f the free-carrier sheet density and mu0 the mobility at the edge.
The law needs T < T0, mostly trapped charge, and a film much thicker than
the accumulation length.

Internal units: nm, eV, V, elementary charge. w is the depth of the Fermi
level in the gap, measured from the transport edge. F is the field.
The same equations serve electrons and holes.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

KB = sc.k / sc.e                         # eV/K
EPS0 = sc.epsilon_0 / sc.e * 1e-9        # e/(V nm)
CM3 = 1e21                               # nm^-3 to cm^-3
CM2 = 1e14                               # nm^-2 to cm^-2

# Rough typical parameters, hole channel of hydrogenated amorphous silicon
temp = 300.0
width = 0.045                            # kT0, eV
edge_dos = 2.0                           # nm^-3 eV^-1
mobility = 1.0                           # cm2/Vs
eps_semi = 11.8 * EPS0
eps_ins = 7.0 * EPS0
t_ins = 300.0
film = 100.0
deep_density = 1e16 / CM3
dead_layer = 0.3                         # nm without free carriers
v_drain = 0.1
electron_width = 0.030                   # eV, conduction tail


def field_from_voltage(v):
    return eps_ins * v / (t_ins * eps_semi)


def occupation_factor(T, kT0):
    a = KB * T / kT0
    return math.pi * a / math.sin(math.pi * a)


def power_law(v, T, kT0):
    """Closed-form semi-infinite result."""
    kT = KB * T
    m = 2 * kT0 / kT - 1
    field = field_from_voltage(v)
    length = 2 * kT0 / field
    n_trap = eps_semi * field**2 / (2 * kT0)
    w = kT0 * math.log(edge_dos * kT0 * occupation_factor(T, kT0) / n_trap)
    n_free = edge_dos * kT * math.exp(-w / kT)
    return dict(m=m, F=field, L=length, nt=n_trap, w=w, nf=n_free,
                S=n_free * length / m)


def make_model(T, kT0, full, deep=0.0):
    """Return w -> (space-charge density, free density)."""
    kT = KB * T
    if not full:
        n0 = edge_dos * kT0 * occupation_factor(T, kT0)

        def ideal(w):
            w = max(w, -0.3)
            return n0 * math.exp(-w / kT0) + deep, edge_dos * kT * math.exp(-w / kT)
        return ideal
    w_grid = np.linspace(-0.3, 1.6, 381)
    depth = np.linspace(0.0, 3.0, 6001)
    tail = edge_dos * np.exp(-depth / kT0)
    trapped = [simpson(tail * expit((depth - w) / kT), x=depth) for w in w_grid]
    log_trapped = CubicSpline(w_grid, np.log(trapped))

    def complete(w):
        w = min(max(w, -0.3), 1.6)
        free = edge_dos * kT * math.log1p(math.exp(-w / kT))
        return math.exp(float(log_trapped(w))) + free + deep, free
    return complete


def shoot(w_back, model, d, cap):
    """Integrate Poisson's equation from the field-free back interface."""
    def rhs(x, y):
        charge, free = model(y[0])
        return [-y[1], charge / eps_semi, free]

    def too_large(x, y):
        return y[1] - cap
    too_large.terminal = True
    inner = d - min(dead_layer, d / 2)
    sol = solve_ivp(rhs, (0.0, d), [w_back, 0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-13, t_eval=[inner, d], events=too_large)
    if sol.status == 1:
        return None
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1], sol.y[2, -1], sol.y[2, 0]


def solve_film(v, model, d):
    """Film at insulator voltage v, with local exponents d ln S / d ln V."""
    target = field_from_voltage(v)
    cap = 3 * target

    def mismatch(w_back):
        out = shoot(w_back, model, d, cap)
        return math.log(3.0) if out is None else math.log(out[1] / target)
    w_back = brentq(mismatch, 0.0, 1.0, xtol=1e-10)
    mid = shoot(w_back, model, d, cap)
    lo = shoot(w_back + 2e-6, model, d, cap)
    hi = shoot(w_back - 2e-6, model, d, cap)
    dlnv = math.log(hi[1] / lo[1])
    return dict(w=mid[0], S=mid[2], S_inner=mid[3], w_back=w_back,
                p=math.log(hi[2] / lo[2]) / dlnv,
                p_inner=math.log(hi[3] / lo[3]) / dlnv)


# Occupation of the tail: direct quadrature against the closed form
kT = KB * temp
a = kT / width
for w in (0.25, 0.40):
    pieces = [(0.0, w), (w, w + 1.5)]
    direct = sum(quad(lambda e: edge_dos * math.exp(-e / width)
                      * expit((e - w) / kT), lo, hi, epsabs=0, epsrel=1e-10)[0]
                 for lo, hi in pieces)
    leading = edge_dos * width * occupation_factor(temp, width) * math.exp(-w / width)
    cut = edge_dos * width * a / (1 - a) * math.exp(-w / kT)
    assert abs(direct / leading - 1) < 0.02
    assert abs(direct / (leading - cut) - 1) < 1e-4

# Thick film: prefactor, exponent and profile; remaining error is finite d
v_ref = 5.0
exponents = []
for T in (250.0, 300.0, 400.0):
    law = power_law(v_ref, T, width)
    num = solve_film(v_ref, make_model(T, width, False), 1000.0)
    assert abs(num["S"] / law["S"] - 1) < 5e-3
    assert abs(num["p"] - law["m"]) < 5e-3
    assert abs(num["w"] - law["w"]) < 1e-4
    inner_share = (1 + dead_layer / law["L"]) ** (-law["m"])
    assert abs(num["S_inner"] / num["S"] - inner_share) < 1e-3
    exponents.append((T, law["m"], num["p"]))

# Very thin film with the ideal densities: exponent T0/T
thin = solve_film(v_ref, make_model(temp, width, False), 0.2)
assert abs(thin["p"] - width / kT) < 5e-3

# Tail much narrower than kT, deep Fermi level: exponent near one, not 2*T0/T - 1
narrow = solve_film(1.0, make_model(temp, kT / 2, True), 1000.0)
assert abs(narrow["p"] - 1) < 0.02

# Separate and joint corrections for the example
ideal_film = solve_film(v_ref, make_model(temp, width, False), film)
tail_free = solve_film(v_ref, make_model(temp, width, True), 1000.0)
deep_film = solve_film(v_ref, make_model(temp, width, False, deep_density), film)
full_model = make_model(temp, width, True, deep_density)
voltages = (2.5, 5.0, 10.0)
full = {v: solve_film(v, full_model, film) for v in voltages}
laws = {v: power_law(v, temp, width) for v in voltages}
ref = laws[v_ref]
assert abs(full[v_ref]["p"] / ref["m"] - 1) < 0.10

electron = solve_film(v_ref, make_model(temp, electron_width, True, deep_density), film)
electron_law = power_law(v_ref, temp, electron_width)

# Finite drain bias: integrate the local conductance along the channel
mean_g = quad(lambda u: power_law(v_ref - u, temp, width)["S"], 0, v_drain)[0] / v_drain
drain_loss = 1 - mean_g / ref["S"]
assert abs(drain_loss - ref["m"] * v_drain / (2 * v_ref)) < 1e-3


def conductance(S):
    return sc.e * mobility * S * CM2     # siemens per square


cap_area = eps_ins / t_ins               # e/(V nm2)
total_sheet = cap_area * v_ref
v_deep = deep_density * film / cap_area
field_si = ref["F"] * 1e9
airy = 2.33811 * (sc.hbar**2 * (sc.e * field_si)**2 / (2 * sc.m_e))**(1 / 3) / sc.e
broadening = sc.hbar / (mobility * 1e-4 * sc.m_e)   # hbar/tau in eV
interface = 1e11 / CM2 * (2 * width / v_ref) / cap_area

print("INPUTS (rough, a-Si:H hole channel)")
print(f"temperature {temp:.0f} K; tail width kT0 {width*1e3:.0f} meV; T0 {width/KB:.1f} K")
print(f"kT {kT*1e3:.2f} meV; T0/T {width/kT:.4f}; T/T0 {a:.4f}")
print(f"edge density of states {edge_dos*CM3:.1e} cm^-3 eV^-1; edge mobility {mobility:.1f} cm2/Vs")
print(f"film {film:.0f} nm; insulator {t_ins:.0f} nm")
print(f"relative permittivity: film {eps_semi/EPS0:.1f}, insulator {eps_ins/EPS0:.1f}")
print(f"deep charge {deep_density*CM3:.1e} cm^-3; drain bias {v_drain:.1f} V")
print("POWER LAW AT 5 V OVERDRIVE")
print(f"exponent 2T0/T-1: {ref['m']:.4f}; mobility exponent {ref['m']-1:.4f}")
print(f"insulator capacitance {cap_area*sc.e*CM2*1e9:.2f} nF/cm2")
print(f"occupation factor {occupation_factor(temp,width):.4f}")
print(f"tail density Nt {edge_dos*width*CM3:.3e} cm^-3")
print(f"edge free density g0 kT {edge_dos*kT*CM3:.3e} cm^-3")
print(f"surface field {ref['F']*10:.4f} MV/cm; accumulation length {ref['L']:.3f} nm")
print(f"surface trapped density {ref['nt']*CM3:.3e} cm^-3")
print(f"surface Fermi depth {ref['w']:.4f} eV")
print(f"surface free density {ref['nf']*CM3:.3e} cm^-3")
print(f"total sheet density {total_sheet*CM2:.3e} cm^-2")
print(f"free sheet density {ref['S']*CM2:.3e} cm^-2")
print(f"effective mobility {mobility*ref['S']/total_sheet:.3e} cm2/Vs")
print("THICK-FILM POISSON SOLUTION")
for T, m, p in exponents:
    print(f"T {T:.0f} K: exponent law {m:.4f}, numerical {p:.4f}")
print("SHEET CONDUCTANCE, LAW AND FULLER MODEL")
for v in voltages:
    print(f"V {v:.1f} V: law {conductance(laws[v]['S']):.3e} S, "
          f"fuller {conductance(full[v]['S']):.3e} S, exponent {full[v]['p']:.3f}")
print("LIMITS (local exponents)")
print(f"0.2 nm film (mathematical limit, ideal densities): {thin['p']:.4f}; T0/T {width/kT:.4f}")
print(f"tail width kT/2, 1 V: {narrow['p']:.4f}")
print("EXPONENT SHIFTS AT 5 V")
print(f"film thickness 100 nm: {ideal_film['p']-ref['m']:+.4f}")
print(f"tail cut-off and free charge: {tail_free['p']-ref['m']:+.4f}")
print(f"deep charge: {deep_film['p']-ideal_film['p']:+.4f}")
print(f"{dead_layer:.1f} nm layer without free carriers: "
      f"{full[v_ref]['p_inner']-full[v_ref]['p']:+.4f}")
print(f"conductance lost to that layer {100*(1-full[v_ref]['S_inner']/full[v_ref]['S']):.1f} %")
print(f"deep charge as a voltage {v_deep:.3f} V")
print(f"apparent exponent if that voltage is subtracted "
      f"{full[v_ref]['p']*(v_ref-v_deep)/v_ref:.3f}")
print("OTHER NEGLECTED EFFECTS")
print(f"surface-potential drift, 2.5 to 10 V: {full[2.5]['w']-full[10.0]['w']:.3f} V")
print(f"Fermi depth at back interface, 5 V: {full[v_ref]['w_back']:.3f} eV")
print(f"current lost to finite drain bias {100*drain_loss:.2f} %")
print(f"insulator field at 10 V {10/t_ins*10:.3f} MV/cm")
print(f"interface states 1e11 cm^-2 eV^-1: {100*interface:.2f} % of added charge (ideal law)")
print(f"coherent confinement energy (free mass, constant field) {airy*1e3:.1f} meV")
print(f"scattering broadening hbar/tau (free mass) {broadening:.2f} eV")
print("ELECTRON CHANNEL, NARROWER TAIL, 5 V")
print(f"tail width {electron_width*1e3:.0f} meV; T0/T {electron_width/kT:.4f}")
print(f"exponent law {electron_law['m']:.4f}, fuller model {electron['p']:.4f}")
print(f"free sheet density, fuller model over law {electron['S']/electron_law['S']:.3f}")
print("verified")
```

Printed output:

```
INPUTS (rough, a-Si:H hole channel)
temperature 300 K; tail width kT0 45 meV; T0 522.2 K
kT 25.85 meV; T0/T 1.7407; T/T0 0.5745
edge density of states 2.0e+21 cm^-3 eV^-1; edge mobility 1.0 cm2/Vs
film 100 nm; insulator 300 nm
relative permittivity: film 11.8, insulator 7.0
deep charge 1.0e+16 cm^-3; drain bias 0.1 V
POWER LAW AT 5 V OVERDRIVE
exponent 2T0/T-1: 2.4814; mobility exponent 1.4814
insulator capacitance 20.66 nF/cm2
occupation factor 1.8554
tail density Nt 9.000e+19 cm^-3
edge free density g0 kT 5.170e+19 cm^-3
surface field 0.0989 MV/cm; accumulation length 9.103 nm
surface trapped density 7.083e+17 cm^-3
surface Fermi depth 0.2458 eV
surface free density 3.835e+15 cm^-3
total sheet density 6.447e+11 cm^-2
free sheet density 1.407e+09 cm^-2
effective mobility 2.182e-03 cm2/Vs
THICK-FILM POISSON SOLUTION
T 250 K: exponent law 3.1776, numerical 3.1765
T 300 K: exponent law 2.4814, numerical 2.4800
T 400 K: exponent law 1.6110, numerical 1.6082
SHEET CONDUCTANCE, LAW AND FULLER MODEL
V 2.5 V: law 4.037e-11 S, fuller 2.842e-11 S, exponent 3.043
V 5.0 V: law 2.254e-10 S, fuller 2.008e-10 S, exponent 2.676
V 10.0 V: law 1.259e-09 S, fuller 1.229e-09 S, exponent 2.574
LIMITS (local exponents)
0.2 nm film (mathematical limit, ideal densities): 1.7407; T0/T 1.7407
tail width kT/2, 1 V: 1.0011
EXPONENT SHIFTS AT 5 V
film thickness 100 nm: -0.0880
tail cut-off and free charge: +0.0083
deep charge: +0.2731
0.3 nm layer without free carriers: -0.0793
conductance lost to that layer 7.9 %
deep charge as a voltage 0.776 V
apparent exponent if that voltage is subtracted 2.261
OTHER NEGLECTED EFFECTS
surface-potential drift, 2.5 to 10 V: 0.132 V
Fermi depth at back interface, 5 V: 0.455 eV
current lost to finite drain bias 2.46 %
insulator field at 10 V 0.333 MV/cm
interface states 1e11 cm^-2 eV^-1: 1.40 % of added charge (ideal law)
coherent confinement energy (free mass, constant field) 36.2 meV
scattering broadening hbar/tau (free mass) 1.16 eV
ELECTRON CHANNEL, NARROWER TAIL, 5 V
tail width 30 meV; T0/T 1.1605
exponent law 1.3209, fuller model 1.6440
free sheet density, fuller model over law 1.270
verified
```
